# Choosing How 3j and 6j Symbols Are Evaluated in Atomic Calculations: a numerical check

```python
"""
Result under test: Wigner 3j and 6j symbols equal q*sqrt(r), q rational and r a
squarefree integer, found exactly with prime exponents. A matched three-term
recursion reproduces them in double precision, whereas the alternating Racah
sum of n correctly rounded terms has a relative error bounded by about n*u*kappa.
For the equal-j symbols tested here that sum has no correct digit at j = 120.
Symbols: u = 2**-53 unit roundoff; kappa = sum|terms| / |sum terms|.
Exact routines take DOUBLED angular momenta (integers); ladder routines take
the angular momenta themselves. Condon-Shortley phases throughout.
"""
from fractions import Fraction
from functools import lru_cache
from math import comb, exp, factorial, isqrt, lgamma, log, sqrt
import mpmath as mp
import numpy as np
from scipy.optimize import brentq
from scipy.special import lpmv

mp.mp.dps = 40
UNIT = 2.0 ** -53
SIZE = 700
PRIMES = [p for p in range(2, SIZE + 1)
          if all(p % d for d in range(2, isqrt(p) + 1))]

# Row n of FACT holds the prime exponents of n!.
FACT = np.zeros((SIZE + 1, len(PRIMES)), dtype=int)
for n in range(2, SIZE + 1):
    rest = n
    for column, p in enumerate(PRIMES):
        while rest % p == 0:
            FACT[n, column] += 1
            rest //= p
        if rest == 1:
            break
FACT = np.cumsum(FACT, axis=0)


def product(exponents):
    result = 1
    for p, e in zip(PRIMES, exponents.tolist()):
        if e:
            result *= p ** e
    return result


def rational(exponents):
    return Fraction(product(np.maximum(exponents, 0)),
                    product(np.maximum(-exponents, 0)))


def factored(exponents):
    return " ".join(f"{p}^{e}" for p, e in zip(PRIMES, exponents.tolist()) if e)


def split_terms(t, powers):
    """Signed integers left after the common prime powers are taken out."""
    common = powers.min(axis=0)
    integers = [(1 - 2 * (int(k) % 2)) * product(row - common)
                for k, row in zip(t, powers)]
    return integers, common


def assemble(t, powers, radicand, phase):
    integers, common = split_terms(t, powers)
    e = 2 * common + radicand
    return phase * sum(integers) * rational(e // 2), product(e % 2)


def triangle(a, b, c):
    return (a + b + c) % 2 == 0 and abs(a - b) <= c <= a + b


def delta_powers(a, b, c):
    return (FACT[(a + b - c) // 2] + FACT[(a - b + c) // 2]
            + FACT[(-a + b + c) // 2] - FACT[(a + b + c) // 2 + 1])


def exact_3j(a, b, c, ma, mb, mc):
    pairs = ((a, ma), (b, mb), (c, mc))
    if (ma + mb + mc or not triangle(a, b, c)
            or any(abs(m) > j or (j + m) % 2 for j, m in pairs)):
        return Fraction(0), 1
    p, q, r = (a + b - c) // 2, (a - b + c) // 2, (-a + b + c) // 2
    v, w = (a - ma) // 2, (b + mb) // 2
    t = np.arange(max(0, v - q, w - r), min(p, v, w) + 1)
    powers = -(FACT[t] + FACT[p - t] + FACT[v - t] + FACT[q - v + t]
               + FACT[w - t] + FACT[r - w + t])
    radicand = delta_powers(a, b, c)
    for j, m in pairs:
        radicand = radicand + FACT[(j + m) // 2] + FACT[(j - m) // 2]
    return assemble(t, powers, radicand, 1 - 2 * (((a - b - mc) // 2) % 2))


def parts_6j(a, b, c, d, e, f):
    triads = ((a, b, c), (a, e, f), (d, b, f), (d, e, c))
    lower = [sum(x) // 2 for x in triads]
    upper = [(a + b + d + e) // 2, (b + c + e + f) // 2, (c + a + f + d) // 2]
    t = np.arange(max(lower), min(upper) + 1)
    powers = FACT[t + 1].copy()
    for s in lower:
        powers -= FACT[t - s]
    for s in upper:
        powers -= FACT[s - t]
    return t, powers, sum(delta_powers(*x) for x in triads)


def exact_6j(a, b, c, d, e, f):
    if not all(triangle(*x) for x in ((a, b, c), (a, e, f), (d, b, f), (d, e, c))):
        return Fraction(0), 1
    return assemble(*parts_6j(a, b, c, d, e, f), 1)


def number(symbol):
    q, r = symbol
    return float(mp.mpf(q.numerator) / mp.mpf(q.denominator) * mp.sqrt(r))


def square(symbol):
    return symbol[0] ** 2 * symbol[1]


def tridiagonal_vector(diag, off, match=True):
    """Null vector of a tridiagonal matrix; off[i] joins entries i-1 and i."""
    size = len(diag)
    left = np.zeros(size)
    left[0] = 1.0
    stop = size
    for i in range(1, size):
        before = off[i - 1] * left[i - 2] if i > 1 else 0.0
        left[i] = -(diag[i - 1] * left[i - 1] + before) / off[i]
        if i == stop + 1:
            break
        if match and stop == size and abs(left[i]) < abs(left[i - 1]):
            stop = i
        if abs(left[i]) > 1e100:
            left[:i + 1] *= 1e-100
    if stop == size:
        return left / np.linalg.norm(left)
    right = np.zeros(size)
    right[-1] = 1.0
    for i in range(size - 2, stop - 2, -1):
        after = off[i + 2] * right[i + 2] if i + 2 < size else 0.0
        right[i] = -(diag[i + 1] * right[i + 1] + after) / off[i + 1]
        if abs(right[i]) > 1e100:
            right[i:] *= 1e-100
    common = slice(stop - 1, min(stop + 2, size))
    scale = left[common] @ right[common] / (left[common] @ left[common])
    vector = np.concatenate((scale * left[:stop], right[stop:]))
    return vector / np.linalg.norm(vector)


def casimir(j):
    return j * (j + 1)


def divide_by_casimir(value, js):
    x = casimir(js)
    return np.where(x > 0, value / np.where(x > 0, x, 1.0), 0.0)


def ladder_3j(j2, j3, m2, m3, match=True):
    m1 = -m2 - m3
    js = np.arange(max(abs(j2 - j3), abs(m1)), j2 + j3 + 0.25)
    diag = m3 - m2 - divide_by_casimir(m1 * (casimir(j2) - casimir(j3)), js)
    off = np.zeros(len(js))
    k = js[1:]
    off[1:] = np.sqrt((k**2 - (j2 - j3)**2) * ((j2 + j3 + 1)**2 - k**2)
                      * (k**2 - m1**2)) / (k * np.sqrt(4 * k**2 - 1))
    f = tridiagonal_vector(diag, off, match) / np.sqrt(2 * js + 1)
    sign = 1 - 2 * (round(j2 - j3 - m1) % 2)
    return js, f * sign * np.sign(f[-1])


def ladder_6j(j2, j3, l1, l2, l3):
    js = np.arange(max(abs(j2 - j3), abs(l2 - l3)), min(j2 + j3, l2 + l3) + 0.25)
    x2, x3, y1, y2, y3 = map(casimir, (j2, j3, l1, l2, l3))
    diag = (-casimir(js) + x2 + x3 + y2 + y3 - 2 * y1
            + divide_by_casimir((x2 - x3) * (y2 - y3), js))
    off = np.zeros(len(js))
    k = js[1:]
    off[1:] = (np.sqrt((k**2 - (j2 - j3)**2) * ((j2 + j3 + 1)**2 - k**2))
               * np.sqrt((k**2 - (l2 - l3)**2) * ((l2 + l3 + 1)**2 - k**2))
               / (k * np.sqrt(4 * k**2 - 1)))
    h = tridiagonal_vector(diag, off) / np.sqrt((2 * js + 1) * (2 * l1 + 1))
    sign = 1 - 2 * (round(j2 + j3 + l2 + l3) % 2)
    return js, h * sign * np.sign(h[-1])


# --- Definition of the symbols: coupled states built with ladder operators ---
def lowering(a):
    matrix = np.zeros((a + 1, a + 1))
    for i in range(a):
        m = a / 2 - i
        matrix[i + 1, i] = sqrt(casimir(a / 2) - m * (m - 1))
    return matrix


@lru_cache(maxsize=None)
def coupled_states(a, b):
    low = np.kron(lowering(a), np.eye(b + 1)) + np.kron(np.eye(a + 1), lowering(b))
    total_m = np.add.outer(a - 2 * np.arange(a + 1), b - 2 * np.arange(b + 1)).ravel()
    states = {}
    for c in range(abs(a - b), a + b + 1, 2):
        where = np.flatnonzero(total_m == c)
        vector = np.zeros(len(total_m))
        vector[where] = np.linalg.svd(low.T[:, where])[2][-1]
        vector *= np.sign(vector[where[0]])
        for mc in range(c, -c - 1, -2):
            states[c, mc] = vector.reshape(a + 1, b + 1)
            if mc > -c:
                m = mc / 2
                vector = low @ vector / sqrt(casimir(c / 2) - m * (m - 1))
    return states


definition_error_3j = 0.0
for a, b in ((3, 4), (4, 4), (5, 2)):
    for (c, mc), state in coupled_states(a, b).items():
        for i in range(a + 1):
            for k in range(b + 1):
                phase = 1 - 2 * (((a - b + mc) // 2) % 2)
                value = phase * sqrt(c + 1) * number(
                    exact_3j(a, b, c, a - 2 * i, b - 2 * k, -mc))
                definition_error_3j = max(definition_error_3j, abs(value - state[i, k]))
assert definition_error_3j < 1e-12

definition_error_6j = 0.0
a, b, c = 3, 4, 2
for e in range(abs(a - b), a + b + 1, 2):
    for f in range(abs(b - c), b + c + 1, 2):
        for d in range(max(abs(e - c), abs(a - f)), min(e + c, a + f) + 1, 2):
            ab = np.array([coupled_states(a, b)[e, e - 2 * i] for i in range(e + 1)])
            bc = np.array([coupled_states(b, c)[f, f - 2 * i] for i in range(f + 1)])
            first = np.einsum("iab,ic->abc", ab, coupled_states(e, c)[d, d])
            second = np.einsum("ibc,ai->abc", bc, coupled_states(a, f)[d, d])
            phase = 1 - 2 * (((a + b + c + d) // 2) % 2)
            value = phase * sqrt((e + 1) * (f + 1)) * number(exact_6j(a, b, e, c, d, f))
            definition_error_6j = max(definition_error_6j,
                                      abs(value - np.sum(first * second)))
assert definition_error_6j < 1e-12

# --- Recursion against exact values, including half-integers and long tails ---
ladder_error_3j = ladder_error_6j = 0.0
for j2, j3, m2, m3 in ((20.5, 15, 3.5, -4), (12, 12, 5, -5), (100, 80, 60, -50)):
    js, f = ladder_3j(j2, j3, m2, m3)
    doubled = [round(2 * x) for x in (j2, j3, -m2 - m3, m2, m3)]
    symbols = [exact_3j(round(2 * j), *doubled) for j in js]
    exact = np.array([number(s) for s in symbols])
    ladder_error_3j = max(ladder_error_3j, np.max(abs(f - exact)) / np.max(abs(exact)))
    assert sum((round(2 * j) + 1) * square(s) for j, s in zip(js, symbols)) == 1
one_way = ladder_3j(j2, j3, m2, m3, match=False)[1]
tail_exact = exact[-1]
tail_matched_error = abs(f[-1] / tail_exact - 1)
tail_one_way_error = abs(one_way[-1] / tail_exact - 1)
tail_case = (j2, j3, m2, m3, js[-1])
assert ladder_error_3j < 1e-10 and tail_matched_error < 1e-10
assert tail_one_way_error > 1e3

for args in ((10.5, 9, 6, 7, 8.5), (12, 12, 9, 11, 11), (80, 70, 60, 75, 90)):
    js, h = ladder_6j(*args)
    symbols = [exact_6j(round(2 * j), *[round(2 * x) for x in args]) for j in js]
    exact = np.array([number(s) for s in symbols])
    ladder_error_6j = max(ladder_error_6j, np.max(abs(h - exact)) / np.max(abs(exact)))
    norm = sum((round(2 * j) + 1) * square(s) for j, s in zip(js, symbols))
    assert norm * (round(2 * args[2]) + 1) == 1
assert ladder_error_6j < 1e-10

# --- Closed form for zero projections ---
for J in range(0, 13, 2):
    j, g = 6, 6 + J // 2
    delta = factorial(2 * j - J) * factorial(J)**2 / factorial(2 * j + J + 1)
    closed = (-1)**g * sqrt(delta) * factorial(g) / (
        factorial(g - j)**2 * factorial(g - J))
    assert abs(closed - number(exact_3j(2 * J, 2 * j, 2 * j, 0, 0, 0))) < 1e-13


# --- Floating-point Racah sums for equal angular momenta ---
def integer_terms(kind, j):
    if kind == "3j":
        return [(-1)**k * comb(j, k)**3 for k in range(j + 1)]
    return [(-1)**(3 * j + k) * comb(3 * j + k + 1, k) * comb(j, k)**3
            for k in range(j + 1)]


def loggamma_sum(kind, j):
    log_delta = 3 * lgamma(j + 1) - lgamma(3 * j + 2)
    total = 0.0
    for k in range(j + 1):
        power = 3 * (lgamma(j + 1) - lgamma(k + 1) - lgamma(j - k + 1))
        if kind == "3j":
            total += (-1)**k * exp(power + log_delta / 2)
        else:
            power += lgamma(3 * j + k + 2) - lgamma(3 * j + 2) - lgamma(k + 1)
            total += (-1)**(3 * j + k) * exp(power + log_delta)
    return total


stats = {"3j": {}, "6j": {}}
for kind in stats:
    for j in range(2, 161, 2):
        terms = integer_terms(kind, j)
        total = sum(terms)
        delta = Fraction(factorial(j)**3, factorial(3 * j + 1))
        if kind == "3j":
            symbol = exact_3j(2 * j, 2 * j, 2 * j, 0, 0, 0)
            assert square(symbol) == total**2 * delta and symbol[0] * total > 0
            half = j // 2
            assert total == (-1)**half * factorial(3 * half) // factorial(half)**3
        else:
            symbol = exact_6j(*[2 * j] * 6)
            assert symbol == (total * delta, 1)
        if total == 0:
            continue
        rounded = 0.0
        for term in terms:
            rounded += float(term)
        kappa = float(Fraction(sum(map(abs, terms)), abs(total)))
        error = float(abs(Fraction(rounded) - total) / abs(total))
        assert error <= 1.01 * len(terms) * UNIT * kappa
        value = number(symbol)
        by_log = loggamma_sum(kind, j)
        stats[kind][j] = (kappa, error, abs(by_log / value - 1), value,
                          value * float(Fraction(rounded) / total), by_log)

first_loss = {}
for kind, always_from in (("3j", 112), ("6j", 136)):
    first_loss[kind] = [min(j for j, s in stats[kind].items() if s[column] >= 1)
                        for column in (1, 2)]
    assert first_loss[kind][1] < first_loss[kind][0]
    assert all(s[1] >= 1 and s[2] >= 1
               for j, s in stats[kind].items() if j >= always_from)

growth_3j = 8 / sqrt(27)
kappa_ratio = stats["3j"][140][0] / (2 / 3 * growth_3j**140)
assert abs(kappa_ratio - 1) < 0.02
predicted_loss = log(1.5 / UNIT) / log(growth_3j)
assert abs(first_loss["3j"][0] - predicted_loss) < 12

x = brentq(lambda y: 2 * y**4 - 6 * y**2 + 8 * y - 3, 0, 1)
rate_6j = ((3 + x) * log(3 + x) - 6 * log(3) - 4 * x * log(x)
           - 3 * (1 - x) * log(1 - x))


def log_weight(j):
    return (log(sum(map(abs, integer_terms("6j", j)))) + 3 * lgamma(j + 1)
            - lgamma(3 * j + 2) + 1.5 * log(j))


measured_rate = (log_weight(400) - log_weight(200)) / 200
assert abs(measured_rate - rate_6j) < 1e-4


# --- Angular coefficients of two equivalent f electrons ---
def theta(l, m, z):
    """Normalised polar part of a spherical harmonic, m >= 0; none exists for m > l."""
    if m > l:
        return np.zeros_like(z)
    return sqrt((2 * l + 1) / 2 * factorial(l - m) / factorial(l + m)) * lpmv(m, l, z)


def gaunt(k, m, mp_):
    z, w = np.polynomial.legendre.leggauss(24)
    integrand = theta(3, m, z) * theta(k, m - mp_, z) * theta(3, mp_, z)
    return sqrt(2 / (2 * k + 1)) * np.sum(w * integrand)


def coefficient(L, k):
    q, r = exact_6j(6, 6, 2 * L, 6, 6, 2 * k)
    assert r == 1
    return (-1)**L * 49 * square(exact_3j(6, 2 * k, 6, 0, 0, 0)) * q


for k in (0, 2, 4, 6):
    triplet_h = gaunt(k, 3, 3) * gaunt(k, 2, 2) - gaunt(k, 3, 2)**2
    assert abs(triplet_h - float(coefficient(5, k))) < 1e-12
    assert abs(gaunt(k, 3, 3)**2 - float(coefficient(6, k))) < 1e-12

print("All numbers are dimensionless unless a unit is given")
print(f"unit roundoff u = {UNIT:.4e}")
print(f"definition check, largest error: 3j {definition_error_3j:.1e},"
      f" 6j {definition_error_6j:.1e}")
t, powers, radicand = parts_6j(6, 6, 10, 6, 6, 4)
integers, common = split_terms(t, powers)
print("Trace of 6j {3 3 5; 3 3 2}")
print("  t =", t.tolist(), " integers =", integers, " sum =", sum(integers))
print("  common prime powers:", factored(common))
print("  radicand prime powers:", factored(radicand))
print("  exact value:", exact_6j(6, 6, 10, 6, 6, 4)[0])
print("f^2, term 3H (L=5): squared 3j, 6j, coefficient in units of F^k")
for k in (2, 4, 6):
    c = coefficient(5, k)
    print(f"  k={k}: {square(exact_3j(6, 2 * k, 6, 0, 0, 0))},"
          f" {exact_6j(6, 6, 10, 6, 6, 2 * k)[0]}, {c} = {float(c):.8f}")

for kind in ("3j", "6j"):
    name = "(j j j; 0 0 0)" if kind == "3j" else "{j j j; j j j}"
    print(f"{kind} {name}: relative errors")
    print("  j     kappa     rounded terms  log-gamma   recursion")
    for j in (20, 40, 60, 80, 100, 120, 140):
        family = ladder_3j(j, j, 0, 0) if kind == "3j" else ladder_6j(j, j, j, j, j)
        kappa, error, log_error, value, by_rounded, by_log = stats[kind][j]
        recursion_error = abs(family[1][j] / value - 1)
        assert recursion_error < 1e-10
        print(f"  {j:3d}  {kappa:.3e}  {error:.2e}       {log_error:.2e}"
              f"    {recursion_error:.1e}")
        if j == 120:
            shown = (value, family[1][j], by_rounded, by_log)
    print(f"  j=120 exact {shown[0]:.14e}, recursion {shown[1]:.14e}")
    print(f"  j=120 rounded-term sum {shown[2]:.4e}, log-gamma sum {shown[3]:.4e}")
    print(f"  first even j with error >= 1: rounded {first_loss[kind][0]},"
          f" log-gamma {first_loss[kind][1]}")
print(f"3j kappa growth per unit j: {growth_3j:.6f}")
print(f"3j kappa(140) / asymptotic law: {kappa_ratio:.6f}")
print(f"3j predicted j where u*kappa = 1: {predicted_loss:.2f}")
print(f"6j largest term at t/j - 3 = {x:.6f}")
print(f"6j growth rate per unit j: law {rate_6j:.6f}, sums {measured_rate:.6f}")
print(f"ladder error / largest entry: 3j {ladder_error_3j:.1e},"
      f" 6j {ladder_error_6j:.1e}")
print("Tail case j2, j3, m2, m3, j1 =", ", ".join(f"{v:g}" for v in tail_case))
print(f"  exact 3j {tail_exact:.10e}")
print(f"  relative error: matched {tail_matched_error:.1e},"
      f" one-way {tail_one_way_error:.1e}")
print("all tests passed")
```

Running it gives:

```
All numbers are dimensionless unless a unit is given
unit roundoff u = 1.1102e-16
definition check, largest error: 3j 1.2e-15, 6j 2.2e-16
Trace of 6j {3 3 5; 3 3 2}
  t = [11, 12]  integers = [-4, 13]  sum = 9
  common prime powers: 2^4 3^3 5^2 7^1 11^1
  radicand prime powers: 2^-12 3^-12 5^-2 7^-4 11^-2
  exact value: 5/84
f^2, term 3H (L=5): squared 3j, 6j, coefficient in units of F^k
  k=2: 4/105, 5/84, -1/9 = -0.11111111
  k=4: 2/77, 17/462, -17/363 = -0.04683196
  k=6: 100/3003, 1/924, -25/14157 = -0.00176591
3j (j j j; 0 0 0): relative errors
  j     kappa     rounded terms  log-gamma   recursion
   20  3.754e+03  0.00e+00       3.08e-12    2.2e-16
   40  2.096e+07  1.66e-10       3.13e-07    4.4e-16
   60  1.173e+11  5.78e-07       8.06e-04    4.4e-16
   80  6.564e+14  1.53e-02       1.14e+01    8.9e-16
  100  3.675e+18  4.84e+00       1.46e+05    1.1e-15
  120  2.057e+22  4.34e+04       8.22e+08    6.7e-16
  140  1.152e+26  1.67e+09       1.83e+12    4.4e-16
  j=120 exact 5.03117927975729e-03, recursion 5.03117927975728e-03
  j=120 rounded-term sum -2.1837e+02, log-gamma sum -4.1380e+06
  first even j with error >= 1: rounded 92, log-gamma 76
6j {j j j; j j j}: relative errors
  j     kappa     rounded terms  log-gamma   recursion
   20  8.346e+02  3.35e-14       5.88e-12    3.3e-16
   40  1.041e+06  1.71e-13       2.22e-08    0.0e+00
   60  1.305e+09  2.81e-09       3.49e-05    2.2e-16
   80  1.644e+12  1.70e-05       3.63e-02    4.4e-16
  100  2.079e+15  2.62e-02       1.44e+02    1.1e-16
  120  2.639e+18  9.91e+01       6.81e+04    3.3e-16
  140  3.363e+21  1.45e+04       2.59e+08    1.1e-15
  j=120 exact 3.55775665654524e-04, recursion 3.55775665654524e-04
  j=120 rounded-term sum 3.5608e-02, log-gamma sum -2.4227e+01
  first even j with error >= 1: rounded 110, log-gamma 84
3j kappa growth per unit j: 1.539601
3j kappa(140) / asymptotic law: 1.000793
3j predicted j where u*kappa = 1: 86.07
6j largest term at t/j - 3 = 0.640851
6j growth rate per unit j: law 0.357030, sums 0.357038
ladder error / largest entry: 3j 1.1e-15, 6j 1.5e-15
Tail case j2, j3, m2, m3, j1 = 100, 80, 60, -50, 180
  exact 3j 5.2470261723e-18
  relative error: matched 1.6e-15, one-way 4.2e+14
all tests passed
```
